**How does normal-incidence heavy-hole to light-hole absorption in a p-type SiGe well respond to width, strain, doping, field and tilt?**

**Question**

I model a p-type Si₀.₇Ge₀.₃ well between Si barriers, grown along [001], with the four-band Luttinger Hamiltonian. The well is 10 nm wide, the hole density is 10¹¹ cm⁻², and all holes sit in the lowest heavy-hole subband HH1. Light arrives at normal incidence, so its electric vector lies in the well plane. I follow two lines, HH1→LH2 and HH1→LH1.

Now I change one thing at a time:

(a) the well is narrowed to 8 nm;
(b) the strain splitting between light and heavy holes is raised from 60 to 80 meV;
(c) the hole density is doubled;
(d) an electric field of 30 kV/cm is applied along the growth axis;
(e) the beam is tilted by 30° inside the well (here I ask about HH1→LH2 and any new line that starts from HH1).

Which way does each line go, and by how much? Can I see the sign before I calculate?

**Answer**

Yes. In-plane light turns a heavy hole into a light hole through a term that contains k_z, so at zero in-plane wave vector the two envelopes must have opposite parity. That allows HH1→LH2 and forbids HH1→LH1. The second line needs either an in-plane wave vector or a broken mirror symmetry.

**Premises and conventions**

Hole energies count as positive. The z axis is the growth axis, k∥ = (kₓ, k_y), and m is the eigenvalue of J_z for J = 3/2: heavy holes have m = ±3/2, light holes m = ±1/2. With {A,B} = (AB + BA)/2,

H = (ħ²/2m₀) [ (γ₁ + 5γ₂/2) k² − 2γ₂ (kₓ²Jₓ² + k_y²J_y² + k_z²J_z²) − 4γ₃ ( {kₓ,k_y}{Jₓ,J_y} + {k_y,k_z}{J_y,J_z} + {k_z,kₓ}{J_z,Jₓ} ) ].

The split-off band is left out. The barriers are hard walls at z = 0 and z = L. Strain enters as a rigid upward shift Δ of the light-hole levels. The parameters are those of a model well: I assume γ₁ = 5.5, γ₂ = 0.9, γ₃ = 2.0, and your starting value Δ = 60 meV is an assumed one too. The numbers below therefore belong to this model.

At k∥ = 0 the Hamiltonian is diagonal in m, and

E(HHn) = (γ₁ − 2γ₂) n² B,
E(LHn) = (γ₁ + 2γ₂) n² B + Δ,
B = π²ħ²/(2m₀L²).

Both ladders have the envelopes φₙ = √(2/L) sin(nπz/L).

In the dipole approximation, light couples through the velocity v = (1/ħ) ∂H/∂k. I measure a line by its oscillator strength per hole,

f = 2m₀ Σ|v|²/E,

where E is the transition energy and the sum runs over the two final states m = ±1/2. The reason for this choice: at vector-potential amplitude A the transition rate goes as A²|v|², the absorbed power as E·A²|v|², and the intensity as E²A². The absorbed fraction thus goes as |v|²/E. At normal incidence, the area of a line is proportional to the hole density N times f.

**The line HH1→LH2**

The part of H that is linear in k∥ has, between m = 3/2 and m = 1/2, the element

S = −√3 γ₃ (ħ²/m₀) k₋ k_z, with k₋ = kₓ − i k_y.

It follows from the element √3/2 of {J_z,Jₓ} and −i√3/2 of {J_y,J_z}. Differentiating with respect to kₓ and setting k∥ = 0 gives

|vₓ| = √3 γ₃ (ħ/m₀) |⟨HHn|k_z|LHm′⟩|,

where m′ numbers the light-hole subband. Since k_z is odd under reflection at the well centre, n and m′ must differ in parity. For n = 1 and m′ = 2,

∫ φ₁ (dφ₂/dz) dz = −8/(3L), so |⟨1|k_z|2⟩| = 8/(3L).

For light polarised at an angle α in the plane, the element is multiplied by cos α − i sin α, whose modulus is 1. Turning the polarisation within the plane changes nothing at k∥ = 0.

The transition energy is

E₁₂ = (3γ₁ + 10γ₂) B + Δ,

and the strength is

f₁₂ = (128/3) γ₃² ħ²/(m₀L²E₁₂).

For the starting well, |vₓ| = 1.07 × 10⁵ m/s, E₁₂ = 156 meV and f₁₂ = 0.834.

**The line HH1→LH1**

At k∥ = 0 both envelopes are φ₁, the element of k_z vanishes, and the line is absent. At finite k∥ the next term of H takes over. Between m = 3/2 and m = −1/2 it reads

R = −√3 (ħ²/2m₀) [ γ₂(kₓ² − k_y²) − 2iγ₃ kₓk_y ],

so that

vₓ = −√3 (ħ/m₀) (γ₂kₓ − iγ₃k_y).

The envelope overlap is 1, and the element is of first order in k∥.

Could the mixing of subbands by S add another first-order piece? S admixes light holes with m = 1/2 to HH1 with m = 3/2. The k∥ = 0 velocity leads from these back to heavy holes, because the elements of {J_z,Jₓ} and {J_y,J_z} between m = 1/2 and m = −1/2 are zero. The heavy holes admixed to LH1 cannot be reached from HH1 either, since this velocity joins heavy holes to light holes. Mixing therefore adds nothing at this order.

Let the holes fill a circular disc of radius k_F at zero temperature, with two spin states, so N = k_F²/(2π). The mean of k∥² is k_F²/2 = πN. The average over directions turns |γ₂kₓ − iγ₃k_y|² into (γ₂² + γ₃²)k∥²/2. To lowest order in N,

f₁₁ = 3π ħ² N (γ₂² + γ₃²)/(m₀E₁₁), with E₁₁ = 4γ₂B + Δ.

For your starting density, k_F = 0.0793 nm⁻¹, E₁₁ = 73.5 meV and f₁₁ = 0.0470.

**(a) Narrowing the well**

*Reasoning.* A narrower well has steeper envelopes, so the element of k_z grows as 1/L and its square as 1/L². The confinement part of E₁₂ grows as 1/L² as well. Without strain the two would cancel in f₁₂. The strain part of E₁₂ does not grow, so the denominator lags behind and f₁₂ must rise. For HH1→LH1 the numerator of f₁₁ does not contain L, while E₁₁ grows. That line must weaken.

*Calculation.* Differentiating the formula for f₁₂ gives

d ln f₁₂ / d ln L = −2Δ/E₁₂,

which is −0.770 for the starting well. The sign is negative for every Δ > 0, and the slope vanishes at Δ = 0, where f₁₂ has the width-independent value

256γ₃²/[3π²(3γ₁ + 10γ₂)] = 1.36.

For the full step to 8 nm:

- |vₓ| rises by a factor of 1.25, to 1.34 × 10⁵ m/s;
- E₁₂ rises to 210 meV;
- f₁₂ rises to 0.968, a factor of 1.16;
- f₁₁ falls to 0.0426, a factor of 0.906.

**(b) Raising the strain splitting**

*Reasoning.* A rigid shift of the light-hole ladder alters no envelope. The velocity elements stay as they are, and parity still forbids HH1→LH1 at k∥ = 0. Both transition energies go up by the same amount, so both strengths go down. The line with the smaller energy loses the larger share.

*Calculation.* The increase of 20.0 meV moves both lines up by exactly that amount. The strengths change by the ratio of old to new energy:

- f₁₂ falls to 0.739, a factor of 0.886;
- f₁₁ falls to 0.0369, a factor of 0.786.

A smaller splitting reverses both signs.

**(c) Doubling the hole density**

*Reasoning.* HH1→LH2 is already allowed at k∥ = 0, and its strength has no correction of first order in k∥. More holes mean more absorbers of the same strength. HH1→LH1 lives on the wave vector itself: added holes sit at larger k∥, so there are more absorbers and each is stronger on average.

*Calculation.* To lowest order, f₁₂ is unchanged and the area N·f₁₂ doubles. Since f₁₁ is proportional to N, it doubles to 0.0939, and the area N·f₁₁ grows fourfold. The ratio of the two areas, f₁₁/f₁₂, goes from 0.0563 to 0.113.

There is also a directional effect. For a hole with its wave vector along x, the squared element is proportional to γ₂² for light polarised along x and to γ₃² for light polarised along y. In this model the second is larger by a factor of 4.94. The circular average removes this difference.

**(d) Applying a field along the growth axis**

*Reasoning.* The field breaks the mirror symmetry, so HH1→LH1 should open even at k∥ = 0. Broken symmetry is not enough, however. If the field deformed both envelopes equally, the element would be ⟨φ|k_z|φ⟩ with a real φ that vanishes at the walls, and this is zero. What counts is the difference between the deformations. The heavier mass along z yields more, so the element should be proportional to the field and to the mass difference. Its square does not depend on the direction of the field. HH1→LH2 has no first-order change: the admixtures would have to be joined by k_z to envelopes of their own parity.

*Calculation.* Let the hole have potential energy eFz, and let m_h = m₀/(γ₁ − 2γ₂) and m_l = m₀/(γ₁ + 2γ₂). For mass M, first-order perturbation theory admixes to φ₁ the envelopes with even n, with amplitudes

cₙ(M) = 16 eF M L³ n / [π⁴ħ²(n² − 1)³].

This uses ⟨1|z|n⟩ = −8nL/[π²(n² − 1)²]. With ⟨1|d/dz|n⟩ = −4n/[L(n² − 1)], and the opposite sign for ⟨n|d/dz|1⟩, the element becomes

⟨HH1|d/dz|LH1⟩ = [64 eFL²(m_h − m_l)/(π⁴ħ²)] Σ n²/(n² − 1)⁴, n = 2, 4, 6, …

The sum equals π²(π² − 6)/768. Hence

|⟨HH1|k_z|LH1⟩| = [(π² − 6)/(12π²)] eFL²(m_h − m_l)/ħ².

The mass difference appears as predicted. At 30 kV/cm the element is 0.0171 nm⁻¹, compared with 0.267 nm⁻¹ for HH1→LH2 without field. Multiplying by √3γ₃ħ/m₀ and inserting the result in f gives a field-induced strength of 0.00731.

This contribution leads from m = 3/2 to m = 1/2, whereas the density contribution leads to m = −1/2. Summed over the two final states, the strengths add at lowest order without interference. The total for HH1→LH1 is 0.0543, a factor of 1.16 above the value without field. Doubling the field would multiply the field-induced part by 4.

**(e) Tilting the beam**

*Reasoning.* Take the electric vector in the plane of incidence and let θ be the angle between beam and growth axis inside the well. The in-plane component of the electric vector shrinks as cos θ, and a z component sin θ appears. At k∥ = 0 the velocity along z is diagonal in m, so it cannot turn a heavy hole into a light hole. HH1→LH2 must weaken. The z component does drive transitions within the heavy-hole ladder, so HH1→HH2 must appear.

*Calculation.* At k∥ = 0, f₁₂ is multiplied by cos²θ, which gives 0.626 at 30°. For HH1→HH2 the velocity element along z is (γ₁ − 2γ₂)(ħ/m₀)·8/(3L), the energy is 3(γ₁ − 2γ₂)B, and so

f(HH1→HH2) = [256(γ₁ − 2γ₂)/(27π²)] sin²θ.

This is 0.889 at 30°, more than HH1→LH2 retains. The new line lies at 41.7 meV. Its strength depends on neither the well width nor the strain splitting.

**Summary of the strengths per hole**

Start: HH1→LH2 0.834; HH1→LH1 0.0470.
(a) Narrower well: 0.968; 0.0426.
(b) Larger splitting: 0.739; 0.0369.
(c) Doubled density: 0.834; 0.0939.
(d) Field: no first-order change; 0.0543.
(e) Tilt: 0.626; new line HH1→HH2 with 0.889.

